# From Mott to Efros–Shklovskii Hopping: The Effect of a Coulomb Gap: test program

```python
# Result under test: with a Coulomb gap g ~ energy^2 the hopping conductivity obeys
#   ln(sigma/sigma0) = -(T_ES/T)^(1/2),   k T_ES = beta_ES U/xi,
# at low temperature, in place of -(T_M/T)^(1/4), k T_M = beta_M/(g0 xi^3).
# Symbols: U = e^2/(4 pi eps0 kappa), interaction energy times distance (eV nm);
# xi = decay length (nm); g0 = bare density of states (1/(eV nm^3));
# gap = energy scale of the Coulomb gap (eV); eta = critical hopping exponent,
# the smallest w for which bonds 2r/xi + energy/kT <= w span the sample.
import numpy as np
from scipy import constants as const
from scipy.linalg import solve
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components
from scipy.spatial import cKDTree

kB = const.k / const.e
kappa, g0, xi = 3.0, 0.05, 0.5
band_width, thickness, voltage, trap_depth = 1.5, 50.0, 1.0, 1.0
U = const.e / (4 * np.pi * const.epsilon_0 * kappa) * 1e9
alpha = 3 / np.pi
gap = np.sqrt(g0 * U**3 / alpha)


# ---- Self-consistent density of states: exponent and coefficient ----
def closure_solution(weight):
    """Energies in sqrt(g0 U^3), density in g0; iterate on a logarithmic grid."""
    x = np.logspace(-17, 3, 501)
    step = np.log(x[1] / x[0])
    kernel = weight * 4 * np.pi / 3 * step * x[None, :] / (x[:, None] + x[None, :])**3
    start = 3 / (2 * np.pi * weight) * x**2
    log_h = np.log(start / (1 + start))
    for _ in range(2000):
        log_h = 0.98 * log_h - 0.02 * (kernel @ np.exp(log_h))
    residual = np.max(np.abs(log_h + kernel @ np.exp(log_h)))
    assert residual < 1e-6
    low, high = np.argmin(abs(np.log(x / 1e-14))), np.argmin(abs(np.log(x / 1e-9)))
    slope = (log_h[high] - log_h[low]) / np.log(x[high] / x[low])
    return slope, np.exp(log_h[low]) / x[low]**2


closure = {}
for weight in (0.5, 1.0):
    closure[weight] = closure_solution(weight)
    assert abs(closure[weight][0] - 2) < 0.03
    assert abs(closure[weight][1] * 2 * np.pi * weight / 3 - 1) < 0.06


# ---- Coulomb glass on a periodic lattice, relaxed by one-electron moves ----
# Energies in U/(lattice spacing); half filling; site disorder uniform in [-1, 1].
side, samples_glass = 8, 16
grid = np.array(np.meshgrid(*[np.arange(side)] * 3)).reshape(3, -1).T
sep = np.abs(grid[:, None, :] - grid[None, :, :])
dist = np.sqrt((np.minimum(sep, side - sep)**2).sum(axis=2))
np.fill_diagonal(dist, np.inf)
coulomb = 1 / dist
n_sites = side**3
rng = np.random.default_rng(11)


def total_energy(disorder, filling):
    charge = filling - 0.5
    return disorder @ filling + 0.5 * charge @ coulomb @ charge


counts, control, worst_move, worst_identity = np.zeros(2), np.zeros(2), np.inf, 0.0
for _ in range(samples_glass):
    disorder = rng.uniform(-1, 1, n_sites)
    order = np.argsort(disorder)
    occ, emp = order[:n_sites // 2].copy(), order[n_sites // 2:].copy()
    filling = np.zeros(n_sites)
    filling[occ] = 1
    level = disorder + coulomb @ (filling - 0.5)
    moved = filling.copy()
    moved[occ[0]], moved[emp[0]] = 0, 1
    direct = total_energy(disorder, moved) - total_energy(disorder, filling)
    formula = level[emp[0]] - level[occ[0]] - coulomb[occ[0], emp[0]]
    worst_identity = max(worst_identity, abs(direct - formula))
    while True:
        cost = level[emp][None, :] - level[occ][:, None] - coulomb[np.ix_(occ, emp)]
        best = cost.argmin()
        if cost.flat[best] > -1e-9:
            break
        a, b = divmod(best, len(emp))
        i, j = occ[a], emp[b]
        level += coulomb[:, j] - coulomb[:, i]
        occ[a], emp[b] = j, i
    filling[:] = 0
    filling[occ] = 1
    level = disorder + coulomb @ (filling - 0.5)
    cost = level[emp][None, :] - level[occ][:, None] - coulomb[np.ix_(occ, emp)]
    worst_move = min(worst_move, cost.min())
    fermi = 0.5 * (level[occ].max() + level[emp].min())
    for k, window in enumerate((0.2, 0.4)):
        counts[k] += np.sum(np.abs(level - fermi) < window)
        control[k] += np.sum(np.abs(disorder) < window)
assert worst_identity < 1e-8
assert worst_move > -1e-7
glass_ratio = counts[1] / max(counts[0], 1)
control_ratio = control[1] / control[0]
assert glass_ratio > 4 and abs(control_ratio - 2) < 0.3
alpha_glass = 1.5 * counts[1] / (samples_glass * n_sites) / 0.4**3


# ---- Random hopping network between two metal electrodes ----
def states_within(energy, width):
    """Density of states integrated from -energy to +energy (1/nm^3)."""
    if width == 0:
        return 2 * g0 * energy
    return 2 * g0 * (energy - width * np.arctan(energy / width))


def linked(first, second, keep, nodes):
    graph = coo_matrix((np.ones(keep.sum()), (first[keep], second[keep])),
                       shape=(nodes, nodes))
    labels = connected_components(graph, directed=False)[1]
    return labels[-1] == labels[-2], labels


def one_network(T, width, cut, sites, seed, attract, kirchhoff):
    gen = np.random.default_rng(seed)
    kT, top, reach = kB * T, cut * kB * T, cut * xi / 2
    box = (sites / states_within(top, width))**(1 / 3)
    pos = gen.random((sites, 3)) * box
    table = np.linspace(0, top, 2001)
    cumulative = states_within(table, width) / states_within(top, width)
    size = np.interp(gen.random(sites), cumulative, table)
    sign = gen.integers(0, 2, sites) * 2 - 1
    tree = cKDTree(pos, boxsize=[0, box, box])
    pairs = tree.query_pairs(reach, output_type='ndarray')
    i, j = pairs[:, 0], pairs[:, 1]
    d = pos[i] - pos[j]
    d[:, 1:] -= box * np.round(d[:, 1:] / box)
    r = np.sqrt((d**2).sum(axis=1))
    larger, both = np.maximum(size[i], size[j]), size[i] + size[j]
    if attract:
        both = np.maximum(both - U / r, larger)
    w = 2 * r / xi + np.where(sign[i] == sign[j], larger, both) / kT
    every = np.arange(sites)
    first = np.concatenate([i, every, every])
    second = np.concatenate([j, np.full(sites, sites), np.full(sites, sites + 1)])
    w = np.concatenate([w, 2 * pos[:, 0] / xi + size / kT,
                        2 * (box - pos[:, 0]) / xi + size / kT])
    good = w <= cut
    first, second, w = first[good], second[good], w[good]
    nodes = sites + 2
    if not linked(first, second, w <= cut, nodes)[0]:
        return None
    low, high = 0.0, cut
    for _ in range(14):
        mid = 0.5 * (low + high)
        if linked(first, second, w <= mid, nodes)[0]:
            high = mid
        else:
            low = mid
    eta = high
    if not kirchhoff:
        return eta, 0.0
    # Bonds far better than the critical one are capped: they add no resistance
    # that matters, and the cap keeps the linear system well conditioned.
    keep = w <= eta + 2
    labels = linked(first, second, keep, nodes)[1]
    members = np.flatnonzero(labels == labels[-1])
    place = np.full(nodes, -1)
    place[members] = np.arange(len(members))
    keep &= place[first] >= 0
    c = np.exp(eta - np.maximum(w[keep], eta - 8))
    m = len(members)
    link = coo_matrix((c, (place[first[keep]], place[second[keep]])), shape=(m, m)).toarray()
    link = link + link.T
    laplace = np.diag(link.sum(axis=1)) - link
    inner = m - 2                      # the last two nodes are the electrodes
    volt = solve(laplace[:inner, :inner], link[:inner, inner], assume_a='pos')
    current = np.sum(link[inner, :inner] * (1 - volt))
    return eta, np.log(current) - eta


def critical(T, width, sites=3000, base=0, attract=False, kirchhoff=False):
    """Mean critical exponent and mean log conductance of four networks."""
    cut = brentq(lambda c: states_within(c * kB * T, width) * (c * xi / 2)**3 - 12,
                 1e-1, 1e5)
    while True:
        found = []
        for s in range(4):
            result = one_network(T, width, cut, sites, base + s, attract, kirchhoff)
            if result is None:
                break
            found.append(result)
        if len(found) == 4:
            return np.mean(found, axis=0)
        cut *= 1.12


temps = [300.0, 100.0, 30.0, 10.0, 1.0, 0.1]
eta, log_g = {}, {}
for T in temps:
    eta[T], log_g[T] = critical(T, gap, kirchhoff=T in (300.0, 30.0))
flat_300, flat_3 = critical(300.0, 0)[0], critical(3.0, 0, base=50)[0]
eta_small = critical(0.1, gap, sites=1000)[0]
pull_1, pull_01 = critical(1.0, gap, attract=True)[0], critical(0.1, gap, attract=True)[0]
eta_very_hot = critical(3e4, gap)[0]

local = [np.log(eta[b] / eta[a]) / np.log(a / b) for a, b in zip(temps, temps[1:])]
flat_power = np.log(flat_3 / flat_300) / np.log(100)
pull_power = np.log(pull_01 / pull_1) / np.log(10)
assert abs(local[-1] - 0.5) < 0.04
assert abs(flat_power - 0.25) < 0.03
assert abs(pull_power - 0.5) < 0.04
assert 0.25 < local[0] < local[-1] - 0.03

beta_ES = eta[0.1]**2 * kB * 0.1 * xi / U
beta_small = eta_small**2 * kB * 0.1 * xi / U
beta_pull = pull_01**2 * kB * 0.1 * xi / U
beta_M = flat_300**4 * kB * 300 * g0 * xi**3
T_ES, T_M = beta_ES * U / (xi * kB), beta_M / (g0 * xi**3 * kB)
T_cross = T_ES**2 / T_M
assert abs(eta_very_hot / (T_M / 3e4)**0.25 - 1) < 0.08
for T in temps:                        # fewer states than either limit: larger eta
    assert eta[T] > 0.93 * max((T_ES / T)**0.5, (T_M / T)**0.25)
kirchhoff_slope = -(log_g[30.0] - log_g[300.0]) / (eta[30.0] - eta[300.0])
assert abs(kirchhoff_slope - 1) < 0.12

# ---- Sizes of neglected effects ----
trap_density = g0 * band_width
spacing = trap_density**(-1 / 3)
transfer = U / xi * (1 + spacing / xi) * np.exp(-spacing / xi)
field = voltage / thickness            # V/nm; 1 V/nm = 10 MV/cm

print(f"Inputs: kappa {kappa:.1f}, xi {xi:.2f} nm, g0 {g0*1e21:.1e} /(eV cm3)")
print(f"Inputs: trap band {band_width:.1f} eV, film {thickness:.0f} nm, bias {voltage:.1f} V")
print(f"Interaction constant U: {U:.4f} eV nm")
print(f"Gap coefficient alpha used: {alpha:.4f}; gap scale: {gap:.4f} eV")
for weight, (slope, coefficient) in closure.items():
    print(f"Closure weight {weight:.1f}: power {slope:.3f}, alpha {coefficient:.3f}")
print(f"Coulomb glass: {samples_glass} samples of {n_sites} sites")
print(f"Glass count ratio, window 0.4 to 0.2: {glass_ratio:.2f}")
print(f"Same ratio without interaction: {control_ratio:.2f}")
print(f"Glass alpha from window 0.4: {alpha_glass:.2f}")
print(f"Lowest one-electron move cost in glass: {worst_move:.4f} U/spacing")
print("Network with gap: T, eta, window eta*kT, longest hop, log10(sigma/sigma0)")
for T in temps:
    print(f"  {T:6.1f} K  {eta[T]:8.2f}  {eta[T]*kB*T:.4f} eV"
          f"  {eta[T]*xi/2:7.2f} nm  {-eta[T]/np.log(10):8.2f}")
for a, b, p in zip(temps, temps[1:], local):
    print(f"Local power between {a:.1f} K and {b:.1f} K: {p:.3f}")
print(f"Constant density: eta {flat_300:.2f} at 300 K, {flat_3:.2f} at 3 K")
print(f"Power for constant density: {flat_power:.3f}")
print(f"Conductivity loss factor at 300 K, gap without thermal filling (overestimate): {np.exp(eta[300.0]-flat_300):.1f}")
print(f"Kirchhoff: -change of ln G / change of eta, 300 to 30 K: {kirchhoff_slope:.3f}")
print(f"beta_ES: {beta_ES:.2f} (3000 sites), {beta_small:.2f} (1000 sites)")
print(f"With pair attraction capped (pair cost at least the larger site energy; full attraction lowers beta_ES much more): beta_ES {beta_pull:.2f}, power {pull_power:.3f}")
print(f"beta_M: {beta_M:.1f}")
print(f"T_ES: {T_ES:.3e} K = {kB*T_ES:.2f} eV; T_M: {T_M:.3e} K")
print(f"Crossing of the two limiting laws: {T_cross:.0f} K, eta there {T_ES/T_cross*(T_cross/T_ES)**0.5:.1f}")
print(f"Gapped eta / constant-density law at 30000 K (model check): {eta_very_hot/(T_M/3e4)**0.25:.3f}")
print(f"Trap density: {trap_density*1e21:.2e} /cm3, spacing {spacing:.2f} nm")
print(f"Transfer energy estimate: {transfer:.4f} eV; band width/transfer {band_width/transfer:.1f}")
print(f"Half trap band: {band_width/2:.2f} eV, against window {eta[300.0]*kB*300:.2f} eV at 300 K")
print(f"Device field: {field*10:.2f} MV/cm")
for T in (300.0, 30.0):
    reach = eta[T] * xi / 2
    print(f"Field for e*F*(longest hop) = kT at {T:.0f} K: {10*kB*T/reach:.4f} MV/cm")
    print(f"Network correlation length, rough, at {T:.0f} K: {reach*eta[T]**0.88:.0f} nm")
print(f"Emission exponent at 300 K for {trap_depth:.1f} eV depth: {trap_depth/(kB*300):.1f}")
print(f"Thermal filling of gap, relative change of N, at 10 K: {3/eta[10.0]**2:.1e}")
print(f"Longest hop reaches film thickness at: {T_ES*(xi/(2*thickness))**2:.2f} K")
print("OK")
```

It prints:

```
Inputs: kappa 3.0, xi 0.50 nm, g0 5.0e+19 /(eV cm3)
Inputs: trap band 1.5 eV, film 50 nm, bias 1.0 V
Interaction constant U: 0.4800 eV nm
Gap coefficient alpha used: 0.9549; gap scale: 0.0761 eV
Closure weight 0.5: power 2.006, alpha 0.959
Closure weight 1.0: power 2.005, alpha 0.482
Coulomb glass: 16 samples of 512 sites
Glass count ratio, window 0.4 to 0.2: 13.69
Same ratio without interaction: 2.04
Glass alpha from window 0.4: 1.14
Lowest one-electron move cost in glass: 0.0001 U/spacing
Network with gap: T, eta, window eta*kT, longest hop, log10(sigma/sigma0)
   300.0 K     22.14  0.5724 eV     5.54 nm     -9.62
   100.0 K     33.20  0.2861 eV     8.30 nm    -14.42
    30.0 K     55.77  0.1442 eV    13.94 nm    -24.22
    10.0 K     92.24  0.0795 eV    23.06 nm    -40.06
     1.0 K    285.57  0.0246 eV    71.39 nm   -124.02
     0.1 K    900.11  0.0078 eV   225.03 nm   -390.91
Local power between 300.0 K and 100.0 K: 0.369
Local power between 100.0 K and 30.0 K: 0.431
Local power between 30.0 K and 10.0 K: 0.458
Local power between 10.0 K and 1.0 K: 0.491
Local power between 1.0 K and 0.1 K: 0.499
Constant density: eta 18.15 at 300 K, 56.79 at 3 K
Power for constant density: 0.248
Conductivity loss factor at 300 K, gap without thermal filling (overestimate): 54.4
Kirchhoff: -change of ln G / change of eta, 300 to 30 K: 1.017
beta_ES: 7.27 (3000 sites), 7.54 (1000 sites)
With pair attraction capped (pair cost at least the larger site energy; full attraction lowers beta_ES much more): beta_ES 6.54, power 0.499
beta_M: 17.5
T_ES: 8.102e+04 K = 6.98 eV; T_M: 3.254e+07 K
Crossing of the two limiting laws: 202 K, eta there 20.0
Gapped eta / constant-density law at 30000 K (model check): 1.009
Trap density: 7.50e+19 /cm3, spacing 2.37 nm
Transfer energy estimate: 0.0481 eV; band width/transfer 31.2
Half trap band: 0.75 eV, against window 0.57 eV at 300 K
Device field: 0.20 MV/cm
Field for e*F*(longest hop) = kT at 300 K: 0.0467 MV/cm
Network correlation length, rough, at 300 K: 85 nm
Field for e*F*(longest hop) = kT at 30 K: 0.0019 MV/cm
Network correlation length, rough, at 30 K: 480 nm
Emission exponent at 300 K for 1.0 eV depth: 38.7
Thermal filling of gap, relative change of N, at 10 K: 3.5e-04
Longest hop reaches film thickness at: 2.03 K
OK
```
